# Free-energy decay in isolated drift-diffusion systems and the discrete fluxes preserving it

An isolated semiconductor at uniform temperature \(T\) contains electrons and holes of densities \(n,p\), and a fixed ionised charge density \(qC\), with \(q>0\). The potential is \(\phi\), and \(\psi=q\phi/kT\). Poisson's equation is

\[
-\nabla\cdot(\varepsilon\nabla\phi)=\rho=q(p-n+C),\qquad \varepsilon>0 .
\]

The electrochemical potentials in units of \(kT\) are

\[
u_n=\eta_n(n)-\psi,\qquad u_p=\eta_p(p)+\psi ,
\]

where \(\eta_n,\eta_p\) are strictly increasing and contain the band-edge constants. For Boltzmann statistics \(\eta_n=\ln(n/n_i)\) and \(\eta_p=\ln(p/n_i)\). With \(D=\mu kT/q\) and mobilities \(\mu\ge0\), the particle fluxes and balances are

\[
\mathbf j_n=-D_nn\nabla u_n,\quad \mathbf j_p=-D_pp\nabla u_p,\quad
\partial_tn=-\nabla\cdot\mathbf j_n-R,\quad \partial_tp=-\nabla\cdot\mathbf j_p-R .
\]

Recombination is reversible: \(R=r(e^{u_n+u_p}-1)\), with \(r\ge0\) a function of the local state. No particle flux or electric displacement crosses the boundary, so the total charge is zero. Solutions are assumed smooth, with positive densities, on a connected domain.

## (a) How does the free energy change?

Let \(\Phi_n'=\eta_n\), \(\Phi_p'=\eta_p\), and

\[
F=kT\int[\Phi_n(n)+\Phi_p(p)]\,dV+\frac12\int\varepsilon|\nabla\phi|^2dV .
\]

Find \(dF/dt\) and its sign.

**Solution.** Integrate the field term by parts. The boundary term vanishes because no displacement crosses the boundary, and \(C\) is fixed, so

\[
\int\varepsilon\nabla\phi\cdot\nabla\partial_t\phi\,dV
=\int\phi\,\partial_t\rho\,dV
=kT\int\psi(\partial_tp-\partial_tn)\,dV .
\]

The statistical term contributes \(kT\int(\eta_n\partial_tn+\eta_p\partial_tp)dV\). Adding the two gives

\[
\frac{dF}{dt}=kT\int(u_n\partial_tn+u_p\partial_tp)\,dV .
\]

A constant shift of \(\psi\) adds a multiple of \(\int(\partial_tp-\partial_tn)dV=0\), so the free choice of potential zero has no effect. Insert the balances and integrate the divergences by parts, using zero boundary flux:

\[
\frac{dF}{dt}=kT\int[\mathbf j_n\cdot\nabla u_n+\mathbf j_p\cdot\nabla u_p-R(u_n+u_p)]\,dV,
\]

\[
\boxed{\frac{dF}{dt}=-kT\int\left[D_nn|\nabla u_n|^2+D_pp|\nabla u_p|^2+R(u_n+u_p)\right]dV\le0.}
\]

The last term is non-negative because \((e^x-1)x\ge0\). If both mobilities and \(r\) are positive, the rate is zero only when \(u_n\) and \(u_p\) are constants with zero sum, which is thermal equilibrium.

Impact ionisation driven by current, continuing illumination and an applied bias are outside this result: the first two do not have the assumed form of \(R\), and the third breaks isolation.

## (b) Is equilibrium the minimum?

For Boltzmann statistics take \(\Phi(c)=c\ln(c/n_i)-c+n_i\). Compare \(F\) with its value at an equilibrium state of the same fixed charge.

**Solution.** For either density \(c\), splitting \(\ln(c/n_i)=\ln(c/c_e)+\ln(c_e/n_i)\) gives

\[
\Phi(c)-\Phi(c_e)=\left[c\ln\frac c{c_e}-c+c_e\right]+(c-c_e)\ln\frac{c_e}{n_i}.
\]

With \(\theta=\phi-\phi_e\), the field energy difference is

\[
\frac12\int\varepsilon|\nabla\theta|^2dV+\int\varepsilon\nabla\phi_e\cdot\nabla\theta\,dV,
\]

and, by Poisson's equation, its second term is \(kT\int\psi_e[(p-p_e)-(n-n_e)]dV\). All terms linear in the density differences therefore add to

\[
kT\int[u_{n,e}(n-n_e)+u_{p,e}(p-p_e)]\,dV .
\]

At equilibrium \(u_{n,e}=-u_{p,e}\) is constant. Both states are neutral, so \(\int(n-n_e)dV=\int(p-p_e)dV\), and the linear terms cancel. Hence

\[
F-F_e=kT\int\sum_{c=n,p}\left[c\ln\frac c{c_e}-c+c_e\right]dV+\frac12\int\varepsilon|\nabla\theta|^2dV .
\]

The bracket is non-negative and vanishes only at \(c=c_e\), since its derivative is \(\ln(c/c_e)\). Equilibrium is thus the unique minimum among neutral states. This matters for numerics: a scheme that moves away from true equilibrium must raise \(F\).

## (c) Which edge fluxes preserve the decay?

Divide the domain into cells \(K\) of volume \(|K|\). Let \(f_{KL}=-f_{LK}\) be the particle flux from \(K\) to \(L\), including face area, and let \(T_{KL}=T_{LK}>0\) be the electrical coupling:

\[
|K|\dot n_K=-\sum_Lf^n_{KL}-|K|R_K,\qquad
\sum_LT_{KL}(\phi_K-\phi_L)=|K|\rho_K ,
\]

and similarly for holes. Time is still continuous. Find a condition on each edge that is sufficient, and determine when it is necessary.

**Solution.** Define \(F_h\) by summing \(kT|K|(\Phi_n+\Phi_p)\) over cells and \(\frac12T_{KL}(\phi_K-\phi_L)^2\) over edges. The symmetry of \(T_{KL}\) gives

\[
\sum_{\rm edges}T_{KL}(\phi_K-\phi_L)(\dot\phi_K-\dot\phi_L)
=\sum_K\phi_K|K|\dot\rho_K .
\]

As in (a), \(\dot F_h=kT\sum_K|K|(u_{n,K}\dot n_K+u_{p,K}\dot p_K)\). Each edge occurs twice in the flux sum, with opposite fluxes, so

\[
\dot F_h=-kT\left[\sum_{\rm edges}\sum_{c=n,p}f^c_{KL}(u_{c,K}-u_{c,L})
+\sum_K|K|R_K(u_{n,K}+u_{p,K})\right].
\]

With local reversible recombination, a sufficient condition is

\[
\boxed{f^c_{KL}(u_{c,K}-u_{c,L})\ge0\quad\text{on every edge, for each carrier.}}
\]

The potential in \(f\) must be the one that solves the discrete Poisson equation for the same densities.

The condition is also necessary if decay is demanded for every two-cell state and every fixed charge, including cases with one carrier frozen and \(r=0\). To see this, choose any \(n_K,n_L\) and potential difference. The fixed charge in each cell can be chosen to satisfy Poisson's equation. With frozen holes, the sum then contains one term, which must be non-negative. The same argument applies to holes.

If \(f\) is continuous, it must vanish at equal \(u\): raising \(n_K\) slightly requires \(f\ge0\), lowering it requires \(f\le0\). A continuous flux that meets the condition therefore vanishes at equilibrium.

## (d) What does this imply for Boltzmann electrons?

Take unit face area, cell spacing \(h\), \(\delta=\psi_L-\psi_K\), and fluxes linear in the densities:

\[
f=\frac Dh[A(-\delta)n_K-A(\delta)n_L],\qquad A\text{ continuous}.
\]

Find the admissible positive weights \(A\). Which one also gives the drift flux \(Dn\delta/h\) when \(n_K=n_L=n\)?

**Solution.** Here \(u_K-u_L=\ln(n_K/n_L)+\delta\). Zero flux at equal \(u\), where \(n_K=n_Le^{-\delta}\), requires

\[
A(-\delta)=e^\delta A(\delta).
\]

This is also sufficient, since substitution gives

\[
f=\frac DhA(\delta)n_L\left(e^{u_K-u_L}-1\right),
\]

which has the sign of \(u_K-u_L\). The drift requirement is \(A(-\delta)-A(\delta)=\delta\). Subtracting \(A(\delta)\) from both sides of the first condition then gives \(A(\delta)(e^\delta-1)=\delta\), or

\[
\boxed{A(\delta)=B(\delta)=\frac{\delta}{e^\delta-1},\qquad B(0)=1.}
\]

This is the Scharfetter–Gummel flux. For holes, replace \(\delta\) by \(-\delta\).

Without the drift requirement other weights are admissible. For example, \(A=e^{-\delta/2}\) preserves decay, but its drift factor is \(2\sinh(\delta/2)=\delta+\delta^3/24+\cdots\). A flux nonlinear in the densities can meet both requirements:

\[
f=\frac Dh\bar n(u_K-u_L),\qquad
\bar n=\frac{n_L-n_K}{\ln n_L-\ln n_K},
\]

with \(\bar n=n\) at equal densities. Its sign is evident, and multiplying out gives \((D/h)(n_K-n_L+\delta\bar n)\).

Upwinding has \(A(\delta)=1+\max(-\delta,0)\), and central differencing has \(A(\delta)=1-\delta/2\). For \(0<\delta<2\) their zero-flux states are

\[
\left(\frac{n_L}{n_K}\right)_{\rm up}=1+\delta,\qquad
\left(\frac{n_L}{n_K}\right)_{\rm central}=\frac{1+\delta/2}{1-\delta/2},
\]

instead of \(e^\delta\). At \(\delta=1\), the logarithms are 0.693 and 1.099 instead of 1. Their leading errors for small positive \(\delta\) are \(-\delta^2/2\) and \(+\delta^3/12\): refinement reduces the fault without removing it at finite \(\delta\).

A two-cell case shows the wrong sign. Let \(h=250\) nm, \(D=23.3\ \mathrm{cm^2/s}\), \(\delta=2\), \(n_K=10^{15}\ \mathrm{cm^{-3}}\) and \(\ln(n_L/n_K)=1.5\), with frozen holes and \(r=0\). Then \(u_K-u_L=0.5\), but the upwind flux is proportional to \(3-e^{1.5}=-1.48\). Its free energy rises at \(2.86\ \mathrm{W/cm^2}\); with Scharfetter–Gummel it falls at \(1.75\ \mathrm{W/cm^2}\). Upwinding has positive weights, so positivity of the weights alone does not ensure decay.

## (e) What changes under degenerate statistics?

Write \(\eta_n=\ln(n/N)+\chi(n)+\text{constant}\), where \(N\) is the effective density of states and \(\chi\) is the excess chemical potential in units of \(kT\). Repair the Scharfetter–Gummel flux.

**Solution.** The driving difference is now

\[
u_K-u_L=\ln\frac{n_K}{n_L}+\delta^*,\qquad
\delta^*=\delta+\chi_K-\chi_L .
\]

The plain flux vanishes when \(\ln(n_K/n_L)=-\delta\). There \(u_K-u_L=\chi_K-\chi_L\), in general not zero, so the condition of (c) fails nearby. Replacing \(\delta\) by \(\delta^*\) gives

\[
f=\frac Dh[B(-\delta^*)n_K-B(\delta^*)n_L]
=\frac DhB(\delta^*)n_L(e^{u_K-u_L}-1),
\]

whose sign is correct. For small differences it tends to \((D/h)n(u_K-u_L)\), the required continuum flux.

This was tested with Blakemore statistics, \(\chi=-\ln(1-0.27n/N)\), on a grid with \(0.01\le n/N\le3\) and \(|\delta|\le4\). In units of \(DN/h\), the smallest value of \(f(u_K-u_L)\) was \(-0.707\) for the plain flux and zero for the corrected one. The size of the first number belongs to this model: at \(n/N=3\) Blakemore's formula puts \(\eta_n\) about 0.6 above the Fermi–Dirac value for a parabolic band, and with Fermi–Dirac statistics the plain flux reaches only about \(-0.19\) on the same range. The sign is still wrong.

## (f) Does decay survive a finite time step?

Use edge fluxes that satisfy the condition of (c), with coupled backward Euler: densities, potential, fluxes and recombination are all taken at the new time level \(m+1\). Find the energy balance for Boltzmann statistics.

**Solution.** Repeat the expansion of (b), with the new state as reference and the old state as argument. The linear terms now remain:

\[
F^m-F^{m+1}=G+kT\sum_K|K|\left[u_{n,K}^{m+1}(n_K^m-n_K^{m+1})+u_{p,K}^{m+1}(p_K^m-p_K^{m+1})\right],
\]

where

\[
G=kT\sum_K|K|\sum_{c=n,p}\left[c^m\ln\frac{c^m}{c^{m+1}}-c^m+c^{m+1}\right]_K
+\frac12\sum_{\rm edges}T_{KL}(\theta_K-\theta_L)^2\ge0
\]

and \(\theta=\phi^m-\phi^{m+1}\). The time step gives

\[
|K|(n_K^m-n_K^{m+1})=\Delta t\left(\sum_Lf^{n,m+1}_{KL}+|K|R_K^{m+1}\right),
\]

and likewise for holes. Summing over edges as in (c) yields

\[
\boxed{F^m-F^{m+1}=\Delta t\,\mathcal D^{m+1}+G,\qquad \mathcal D=-\dot F_h\ge0.}
\]

Here \(\mathcal D^{m+1}\) is the dissipation formula of (c), evaluated at the new state. Decay holds for any \(\Delta t\) for which the nonlinear equations have been solved with positive densities. The term \(G\) is extra loss caused by the time discretisation, so stability does not imply accuracy.

## (g) What if the flux uses the old potential?

Consider electrons alone on a uniform one-dimensional grid, near a uniform neutral density \(n_0\). Densities in the Scharfetter–Gummel flux are new, but \(\psi\) is old. Find when a small disturbance grows.

**Solution.** Put \(n=n_0+a\). Since \(B(\pm\delta)=1\mp\delta/2+\cdots\), the linear flux is

\[
f=\frac Dh(a_K-a_L+n_0\delta).
\]

With \(\Delta_h\) the discrete second derivative, the balance is \(\dot a=D\Delta_ha-Dn_0\Delta_h\psi\). Poisson's equation gives \(\Delta_h\psi=q^2a/(\varepsilon kT)\), so the drift term is \(-a/\tau_d\), with \(\tau_d=\varepsilon/(q\mu n_0)\). For a mode with \(\Delta_ha=-k^2a\), new diffusion and old drift give

\[
a^{m+1}(1+\Delta t\,Dk^2)=a^m(1-\Delta t/\tau_d),\qquad
g=\frac{a^{m+1}}{a^m}=\frac{1-\Delta t/\tau_d}{1+\Delta t\,Dk^2}.
\]

To leading order \(F-F_e\) is quadratic in \(a\), so it changes by \(g^2\). Growth requires \(\Delta t/\tau_d-1>1+\Delta t\,Dk^2\). Therefore, if \(\tau_dDk^2<1\),

\[
\boxed{\Delta t>\frac{2\tau_d}{1-\tau_dDk^2}}
\]

raises the energy. If \(\tau_dDk^2\ge1\), diffusion prevents growth of that mode. With new potential the factor is \(1/(1+\Delta t/\tau_d+\Delta t\,Dk^2)\), which is below one for every positive step.

For \(n_0=10^{16}\ \mathrm{cm^{-3}}\), \(\mu=900\ \mathrm{cm^2/Vs}\) and relative permittivity 9.7, \(\tau_d=0.596\) ps. A half-cosine mode over 200 nm, with 5 nm cells, has a threshold of 1.81 ps. Steps at 0.95 and 1.05 of it multiplied the excess energy by 0.902 and 1.098. The threshold is a property of the scheme, not of the crystal: for an electron mass of roughly \(0.4m_0\) this mobility implies a momentum relaxation time near 0.2 ps and a mean free path near 40 nm, so drift-diffusion is itself marginal at picosecond times and 5 nm cells.

## (h) Where does the energy go in a wide-gap layer?

Take a 10 µm layer with rough 4H-SiC parameters at 300 K: gap 3.26 eV, mobilities 900 and 120 \(\mathrm{cm^2/Vs}\). Half is a drift layer with \(C=5\times10^{14}\ \mathrm{cm^{-3}}\), half a buffer with \(C=10^{16}\ \mathrm{cm^{-3}}\). Pairs of density \(10^{16}e^{-x/2\,\mu\mathrm m}\ \mathrm{cm^{-3}}\) are present initially, densest in the drift layer. They are added to \(n=C\) with no space charge, so the field starts at zero and the built-in field of the doping step forms during the run. Shockley–Read–Hall recombination is

\[
R=\frac{np-n_i^2}{\tau_p(n+n_i)+\tau_n(p+n_i)},\qquad \tau_n=\tau_p=1\ \mu\mathrm s .
\]

Since \(np/n_i^2=e^{u_n+u_p}\), it is reversible. Use 50 nm cells, the Scharfetter–Gummel flux and coupled backward Euler. Interpret the energy balance.

**Solution.** The initial excess is \(0.8854\ \mathrm{\mu J/cm^2}\) for \(1.986\times10^{12}\) pairs/cm². Per pair this is

\[
\frac{0.8854\times10^{-6}}{(1.986\times10^{12})(1.602\times10^{-19})}\ \mathrm{eV}=2.78\ \mathrm{eV}.
\]

After 10.04 µs, in \(\mathrm{\mu J/cm^2}\), the ledger reads

\[
0.8804+0.0035+0.0004+0.0007+0.0003\simeq0.8854 .
\]

The terms are recombination, hole transport, electron transport, the backward-Euler loss \(G\), and the remaining excess. Recombination takes 99.4%. The numerical loss is only 0.08% of the total but exceeds the electron-transport loss, so this time grid would not suit a study of that small term. That term also depends on the starting state: without any pairs, the unrelaxed doping step already lies about \(0.00015\ \mathrm{\mu J/cm^2}\) above equilibrium, more than a third of the electron-transport loss.

The energy fell at each of the 139 steps. The largest step, 0.1 µs, is about \(1.7\times10^5\) times the buffer's \(\tau_d\).

The hole count falls from \(1.045\times10^{12}\) to \(2.908\times10^{11}\ \mathrm{cm^{-2}}\) in 2 µs, a mean decay time of \(2/\ln3.59=1.56\) µs. Over the next 7 µs the mean is 1.16 µs. These values lie between the high-injection limit \(\tau_n+\tau_p=2\) µs, where \(n\simeq p\), and the low-injection limit \(\tau_p=1\) µs. The 0.1 µs backward-Euler steps lengthen both means by a few per cent: at low injection they turn a lifetime of 1 µs into \(0.1/\ln1.1=1.05\) µs.

Starting instead at true equilibrium, about 1 µs of upwind evolution raises \(F\) by \(117\ \mathrm{pJ/cm^2}\) with 250 nm cells and by \(5.4\ \mathrm{pJ/cm^2}\) with 50 nm cells. By (b), this rise measures departure from equilibrium. In the same runs the Scharfetter–Gummel change was less than \(10^{-5}\) of the upwind rise.

The layer thickness is illustrative, and lifetimes vary widely with material quality. Surface loss, left out here, can be important. An effective high-injection surface recombination velocity of roughly \(S=10^3\) cm/s at one end gives a rate \(S/L=10^6\ \mathrm{s^{-1}}\), twice the high-injection bulk rate, so a well-mixed layer at high injection would lose pairs about three times as fast as by bulk recombination alone. Reversible surface recombination would add another non-negative loss and leave the sign of \(dF/dt\) unchanged.

Other estimates use rough material inputs. At the peak electron density about 6% of donors would be neutral if their depth is 0.10 eV, and radiative and Auger recombination would add about 3% to the high-injection rate. The trap density needed for a 1 µs lifetime is about 1% of the drift doping for a capture cross-section of \(10^{-14}\ \mathrm{cm^2}\), but 13% for \(10^{-15}\ \mathrm{cm^2}\), so neglecting trap charge is not always safe. The degeneracy correction is \(2\times10^{-4}\), and heating is about 0.5 mK. The largest computed field, 4.7 kV/cm, is 0.2% of a rough breakdown field, and the tunnelling exponent there is about \(5\times10^4\). This is the built-in field of the doping step. At equilibrium it balances diffusion, so it does not imply fast net drift or carrier heating. The buffer Debye length, 37 nm, is smaller than a cell, so the mesh lowers the computed peak; integrating Poisson's equation once across the step at equilibrium gives 5.1 kV/cm. The slowest diffusion mode across the layer relaxes in about 19 ns in the high-injection limit and about 33 ns at low injection, where hole diffusion sets the rate. The buffer stays below high injection, since the mean pair density, \(2\times10^{15}\ \mathrm{cm^{-3}}\), is a fifth of its doping. The relaxed profile is not uniform: at low injection \(p\propto1/n\), so holes are 20 times denser in the drift layer than in the buffer. Both times are far below the recombination time, and a change of mobility by a factor 1.2 with crystal direction would not alter this.

The numerical output gives the main material inputs and intermediate values, but not every constant used in the rough estimates.

## Numbers as computed

```
Temperature 300 K; kT/q 25.852 mV
Relative permittivity 9.7; gap 3.26 eV
Nc 1.70e+19, Nv 2.50e+19, ni 8.539e-09 cm^-3
Mobilities n, p: 900, 120 cm2/Vs
SRH lifetimes n, p: 1.0, 1.0 us
Layer 10 um; cell 50 nm
Doping drift, buffer: 5.0e+14, 1.0e+16 cm^-3
Buffer Debye length 37.2 nm
Pair profile: first cell 9.876e+15 cm^-3, decay length 2 um
Initial pairs 1.986e+12 cm^-2
Continuum test dF/dt -1.364976, -loss -1.364976
Worst edge product, Scharfetter-Gummel: 0.000e+00 (scaled)
Worst edge product, exponential weight: 0.000e+00 (scaled)
Worst edge product, upwind: -3.400e+00 (scaled)
Worst edge product, central: -4.047e+01 (scaled)
Zero-flux ln(nL/nK) at delta=1, Scharfetter-Gummel: 1.0000
Zero-flux ln(nL/nK) at delta=1, upwind: 0.6931
Zero-flux ln(nL/nK) at delta=1, central: 1.0986
Degenerate worst product, plain SG: -7.070e-01 (scaled)
Degenerate worst product, excess SG: 0.000e+00 (scaled)
Two-cell dF/dt, SG: -1.754e+00 W/cm2
Two-cell dF/dt, upwind: 2.856e+00 W/cm2
Initial F-Feq 0.88540 uJ/cm2
t 0.00011 us: F-Feq 0.88504 uJ/cm2, holes 1.986e+12 cm^-2
t 0.01186 us: F-Feq 0.87576 uJ/cm2, holes 1.973e+12 cm^-2
t 1.04302 us: F-Feq 0.45916 uJ/cm2, holes 1.045e+12 cm^-2
t 3.04302 us: F-Feq 0.12572 uJ/cm2, holes 2.908e+11 cm^-2
t 10.04302 us: F-Feq 0.00028 uJ/cm2, holes 6.804e+08 cm^-2
Energy lost to electron transport: 0.000412 uJ/cm2
Energy lost to hole transport: 0.003544 uJ/cm2
Energy lost to recombination: 0.880428 uJ/cm2
Backward-Euler extra loss 0.000738 uJ/cm2
Steps 139; largest step 0.100 us
Upwind false rise, cell 250 nm: 116.7844 pJ/cm2
Upwind false rise, cell 50 nm: 5.3948 pJ/cm2
Buffer dielectric time 0.5956 ps
Lagged-potential threshold, 200 nm test: 1.8097 ps
Energy ratio at 0.95, 1.05 threshold: 0.9019, 1.0980
Peak field 0.00472 MV/cm; share of rough breakdown 1.89e-03
Low-field drift / saturation speed 0.213
Degeneracy correction n/(2^1.5 Nc) 2.25e-04
Neutral donor fraction at peak n 0.057
Band-to-band tunnelling exponent 4.66e+04
Radiative+Auger / SRH rate 0.033
Surface rate S/L 1.00e+06 s^-1 (S 1e+03 cm/s)
Trap density / drift doping 0.013
Adiabatic heating 0.472 mK
Ambipolar spreading time 18.51 ns; with mobility/1.2: 22.21 ns
```
